# Charge-Mode Velocity of a Metallic Nanotube Above a Ground Plane: verification in Python

```python
"""Charge-mode velocity of a metallic single-wall nanotube above a ground plane.

Result under test:  v_c = 1/sqrt(L_K*C), 1/C = 1/C_Q + 1/C_E,
                    v_c = v_F*sqrt(1 + C_Q/C_E) > v_F
L_K = h/(8 e^2 v_F)           kinetic inductance per length, four channels
C_Q = 8 e^2/(h v_F)           quantum capacitance per length, four channels
C_E = 2 pi eps/arccosh(H/R)   electrostatic capacitance per length
v_F Fermi velocity, R tube radius, H height of the tube axis above the plane.
Lattice work uses eV and nm; line constants are in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import i0, k0

e, h = const.e, const.h
hbar_ev = const.hbar / e                      # eV s
pi = np.pi

# Inputs: rough typical values for an armchair tube in an interconnect stack
hopping = 2.7                                 # eV
bond = 0.142                                  # nm
tube_index = 10                               # (10,10) tube
height = 50.0                                 # nm
eps_r = 2.5
mean_free_path = 1.0e-6                       # m, backscattering length
temperature = 300.0                           # K
fermi_shift = 0.1                             # eV, doping used for an estimate
onsite = 10.0                                 # eV, short-range repulsion scale
freq_high, freq_low = 1.0e12, 1.0e10          # Hz

a = np.sqrt(3) * bond                         # nm, lattice period
radius = 3 * tube_index * bond / (2 * pi)     # nm
eps = eps_r * const.epsilon_0
hbar_v = np.sqrt(3) * hopping * a / 2         # eV nm
v_f = hbar_v * 1e-9 / hbar_ev                 # m/s

# Derived formulas
L_K = h / (8 * e**2 * v_f)
C_Q = 8 * e**2 / (h * v_f)
C_E = 2 * pi * eps / np.arccosh(height / radius)
C_total = 1 / (1 / C_Q + 1 / C_E)
ratio = C_Q / C_E
v_c = v_f * np.sqrt(1 + ratio)
coupling = e / C_E * 1e9                      # e^2/C_E in eV nm

# Lattice branches: band sign s, Fermi point p; chirality s*p
k_fermi = 2 * pi / (3 * a)
branches = [(s, p) for s in (1, -1) for p in (1, -1)]


def energy(s, p, kappa):
    """Band energy in eV at offset kappa from Fermi point p*k_fermi."""
    return s * hopping * (1 - 2 * np.cos(a * (p * k_fermi + kappa) / 2))


def lattice_line_constants(cells, moved):
    """L_K and C_Q from explicit sums over states with shifted Fermi points."""
    length, dk = cells * a, 2 * pi / (cells * a)
    offsets = (np.arange(moved) + 0.5) * dk
    step = 1e-4                               # 1/nm, for the band slope
    e_boost = e_charge = current = count = 0.0
    for s, p in branches:
        chirality = s * p
        slope = (energy(s, p, offsets + step)
                 - energy(s, p, offsets - step)) / (2 * step)
        e_boost += 2 * chirality * energy(s, p, offsets).sum()
        current += 2 * chirality * slope.sum()
        e_charge += 2 * energy(s, p, chirality * offsets).sum()
        count += 2 * moved
    length_m = length * 1e-9
    amps = e * current * 1e-9 / hbar_ev / length_m
    inductance = 2 * e_boost * e / (length_m * amps**2)
    capacitance = (e * count)**2 / (2 * e_charge * e * length_m)
    return inductance, capacitance


L_lat, C_lat = lattice_line_constants(30000, 20)
assert abs(L_lat / L_K - 1) < 1e-4
assert abs(C_lat / C_Q - 1) < 1e-4
assert abs(1 / np.sqrt(L_lat * C_lat) / v_f - 1) < 1e-4


def capacitance_numeric(H, R, n=64):
    """Equipotential cylinder above a plane, by a boundary integral."""
    theta = 2 * pi * np.arange(n) / n
    mode = np.abs(np.fft.fftfreq(n) * n)
    eig = np.where(mode == 0, -2 * pi * np.log(R), pi / np.maximum(mode, 1))
    row = np.fft.ifft(eig).real
    idx = (np.arange(n)[:, None] - np.arange(n)[None, :]) % n
    x, y = H + R * np.cos(theta), R * np.sin(theta)
    dist = np.hypot(x[:, None] + x[None, :], y[:, None] - y[None, :])
    matrix = row[idx] + np.log(dist) * 2 * pi / n
    density = np.linalg.solve(matrix, np.ones(n))
    return 2 * pi * eps * density.sum() * 2 * pi / n


for H_test in (2 * radius, 5 * radius, height):
    formula = 2 * pi * eps / np.arccosh(H_test / radius)
    assert abs(capacitance_numeric(H_test, radius) / formula - 1) < 1e-8
C_num = capacitance_numeric(height, radius)


def ring_modes(pairs, cells, spins, interaction):
    """Mode velocities/v_F from particle-hole equations of motion on a ring."""
    length, dk = cells * a, 2 * pi / (cells * a)
    q = pairs * dk
    kappa = (np.arange(-pairs, 0) + 0.5) * dk
    gaps, signs = [], []
    for _ in range(spins):
        for s, p in branches:
            gaps.append(energy(s, p, kappa + q) - energy(s, p, kappa))
            signs.append(np.full(pairs, float(s * p)))
    gaps, signs = np.concatenate(gaps), np.concatenate(signs)
    matrix = np.diag(gaps) + interaction / length * np.outer(
        signs, np.ones(len(signs)))
    values = np.linalg.eigvals(matrix) / (hbar_v * q)
    assert np.max(np.abs(values.imag)) < 1e-5
    return np.sort(values.real)


# Charge and neutral modes; fewer channels; interaction switched off
modes = ring_modes(1, 30000, 2, coupling)
assert len(modes) == 8
assert abs(modes[-1] * v_f / v_c - 1) < 1e-4
assert np.all(np.abs(modes[4:7] - 1) < 1e-4)
many = ring_modes(8, 30000, 2, coupling)
assert abs(many[-1] * v_f / v_c - 1) < 1e-4
assert np.all(np.abs(many[len(many) // 2:-1] - 1) < 2e-3)
half = ring_modes(8, 30000, 1, coupling)
assert abs(half[-1] / np.sqrt(1 + ratio / 2) - 1) < 1e-4
free = ring_modes(1, 30000, 2, 0.0)
assert np.all(np.abs(free[4:] - 1) < 1e-4)

# Magnetic inductance from the flux between tube and plane
axis = np.sqrt(height**2 - radius**2)
flux, _ = quad(lambda x: 1 / (axis - x) + 1 / (axis + x), 0, height - radius)
L_M = const.mu_0 / (2 * pi) * flux
c_m = const.c / np.sqrt(eps_r)
v_full = v_f * np.sqrt((1 + ratio) / (1 + ratio * (v_f / c_m)**2))
v_numeric = np.sqrt((1 / C_lat + 1 / C_num) / (L_lat + L_M))
assert abs(L_M * C_num * c_m**2 - 1) < 1e-7
assert abs(v_numeric / v_full - 1) < 1e-4
assert v_f < v_full < v_c < c_m


# Scattering: telegraph formula against the two-branch kinetic equations
def damped_k(freq):
    omega = 2 * pi * freq
    return omega / v_c * np.sqrt(1 + 2j * v_f / (omega * mean_free_path))


def kinetic_k(freq):
    omega = 2 * pi * freq
    u = 4 * coupling * 1e-9 / (2 * pi * hbar_ev)
    drift = np.array([[v_f + u, u], [-u, -v_f - u]])
    relax = v_f / mean_free_path * np.array([[1, -1], [-1, 1]])
    roots = np.linalg.eigvals(
        np.linalg.solve(drift, omega * np.eye(2) + 1j * relax))
    return roots[np.argmax(roots.real)]


for f in (freq_low, freq_high):
    assert abs(kinetic_k(f) / damped_k(f) - 1) < 1e-8
k_high, k_low = damped_k(freq_high), damped_k(freq_low)


# Finite wavelength: interaction of uniformly charged cylinder and its image
def interaction_q(q):                         # q in 1/nm, result in eV nm
    x = q * radius
    shape = i0(x) * k0(x) - i0(x)**2 * k0(2 * q * height)
    return e / (2 * pi * eps) * 1e9 * shape


assert abs(interaction_q(1e-7) / coupling - 1) < 1e-4
omega_high = 2 * pi * freq_high
q_guess = omega_high / v_c * 1e-9
q_wave = brentq(lambda q: v_f * 1e9 * q * np.sqrt(
    1 + 4 * interaction_q(q) / (pi * hbar_v)) - omega_high,
    0.5 * q_guess, 2 * q_guess)
v_wave = omega_high / q_wave * 1e-9


# Temperature, doping, higher subbands, short-range repulsion
def mean_speed(E):
    """Mean over the two crossing bands of speed/v_F at energy E (eV)."""
    cosines = np.array([1 - E / hopping, 1 + E / hopping]) / 2
    return np.mean(np.sqrt(1 - cosines**2)) / np.sqrt(0.75)


kT = const.k * temperature / e
thermal, _ = quad(lambda x: mean_speed(x * kT) / (4 * np.cosh(x / 2)**2),
                  -35, 35, points=[0])
cos_grid = np.linspace(0, 1, 20001)
edge = min(np.sqrt(np.min(1 + 4 * np.cos(pi * j / tube_index) * cos_grid
                         + 4 * cos_grid**2)) * hopping
           for j in range(1, 2 * tube_index + 1) if j != tube_index)
short_range = onsite * a / (4 * tube_index)   # eV nm


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("hopping (rough)", hopping, "eV")
show("carbon bond length (rough)", bond, "nm")
show("lattice period a", a, "nm")
show("tube index n of (n,n)", tube_index)
show("tube radius R", radius, "nm")
show("axis height H", height, "nm")
show("relative permittivity (rough)", eps_r)
show("hbar*v_F", hbar_v, "eV nm")
show("Fermi velocity v_F", v_f / 1e3, "km/s")
show("kinetic inductance L_K", L_K * 1e3, "nH/um")
show("L_K from lattice sum", L_lat * 1e3, "nH/um")
show("quantum capacitance C_Q", C_Q * 1e12, "aF/um")
show("C_Q from lattice sum", C_lat * 1e12, "aF/um")
show("arccosh(H/R)", np.arccosh(height / radius))
show("electrostatic capacitance C_E", C_E * 1e12, "aF/um")
show("C_E from boundary integral", C_num * 1e12, "aF/um")
show("series capacitance C", C_total * 1e12, "aF/um")
show("C_Q/C_E", ratio)
show("coupling e^2/C_E", coupling, "eV nm")
show("charge-mode velocity v_c", v_c / 1e3, "km/s")
show("v_c/v_F from formula", v_c / v_f, fmt=".5f")
show("v_c/v_F from ring, 4 channels", modes[-1], fmt=".5f")
show("slowest neutral mode/v_F from ring", modes[4], fmt=".6f")
show("fastest neutral mode/v_F from ring", modes[6], fmt=".6f")
show("charge mode/v_F from ring, 2 channels", half[-1], fmt=".5f")
show("charge mode/v_F from ring, no interaction", free[-1], fmt=".6f")
show("line impedance sqrt(L_K/C)", np.sqrt(L_K / C_total) / 1e3, "kohm")
show("ideal delay over 1 um", 1e-6 / v_c * 1e12, "ps")
show("magnetic inductance L_M", L_M * 1e6, "pH/um")
show("L_M/L_K", L_M / L_K, fmt=".3e")
show("light speed in dielectric", c_m / 1e3, "km/s")
show("relative velocity change from L_M", v_full / v_c - 1, fmt=".3e")
show("backscattering length (rough)", mean_free_path * 1e6, "um")
show("crossover frequency v_F/(pi*l)", v_f / (pi * mean_free_path) / 1e9,
     "GHz")
for name, f, k in (("1 THz", freq_high, k_high), ("10 GHz", freq_low, k_low)):
    show(f"resistance/reactance at {name}",
         2 * v_f / (2 * pi * f * mean_free_path))
    show(f"phase velocity/v_c at {name}", 2 * pi * f / k.real / v_c)
    show(f"wavelength at {name}", 2 * pi / k.real * 1e6, "um")
    show(f"amplitude decay length at {name}", 1e6 / k.imag, "um")
show("q*H at 1 THz without scattering", q_wave * height)
show("relative velocity change, finite q at 1 THz", v_wave / v_c - 1,
     fmt=".3e")
show("temperature", temperature, "K")
show("thermal change of mean band speed", thermal - 1, fmt=".3e")
show("doping level for estimate", fermi_shift, "eV")
show("doping change of mean band speed", mean_speed(fermi_shift) - 1,
     fmt=".3e")
show("next subband edge", edge, "eV")
show("Boltzmann factor of that edge", np.exp(-edge / kT), fmt=".2e")
show("on-site repulsion (rough)", onsite, "eV")
show("short-range coupling/(pi*hbar*v_F)", short_range / (pi * hbar_v))
show("short-range coupling/(e^2/C_E)", short_range / coupling)
print("every check passed")
```

It prints:

```
hopping (rough): 2.7 eV
carbon bond length (rough): 0.142 nm
lattice period a: 0.246 nm
tube index n of (n,n): 10
tube radius R: 0.678 nm
axis height H: 50 nm
relative permittivity (rough): 2.5
hbar*v_F: 0.5751 eV nm
Fermi velocity v_F: 873.7 km/s
kinetic inductance L_K: 3.693 nH/um
L_K from lattice sum: 3.693 nH/um
quantum capacitance C_Q: 354.7 aF/um
C_Q from lattice sum: 354.7 aF/um
arccosh(H/R): 4.994
electrostatic capacitance C_E: 27.85 aF/um
C_E from boundary integral: 27.85 aF/um
series capacitance C: 25.82 aF/um
C_Q/C_E: 12.74
coupling e^2/C_E: 5.753 eV nm
charge-mode velocity v_c: 3238 km/s
v_c/v_F from formula: 3.70621
v_c/v_F from ring, 4 channels: 3.70621
slowest neutral mode/v_F from ring: 1.000000
fastest neutral mode/v_F from ring: 1.000000
charge mode/v_F from ring, 2 channels: 2.71441
charge mode/v_F from ring, no interaction: 1.000000
line impedance sqrt(L_K/C): 11.96 kohm
ideal delay over 1 um: 0.3088 ps
magnetic inductance L_M: 0.9987 pH/um
L_M/L_K: 2.705e-04
light speed in dielectric: 1.896e+05 km/s
relative velocity change from L_M: -1.352e-04
backscattering length (rough): 1 um
crossover frequency v_F/(pi*l): 278.1 GHz
resistance/reactance at 1 THz: 0.2781
phase velocity/v_c at 1 THz: 0.9906
wavelength at 1 THz: 3.208 um
amplitude decay length at 1 THz: 3.741 um
resistance/reactance at 10 GHz: 27.81
phase velocity/v_c at 10 GHz: 0.2634
wavelength at 10 GHz: 85.29 um
amplitude decay length at 10 GHz: 14.07 um
q*H at 1 THz without scattering: 0.09725
relative velocity change, finite q at 1 THz: -2.422e-03
temperature: 300 K
thermal change of mean band speed: -6.704e-05
doping level for estimate: 0.1 eV
doping change of mean band speed: -3.049e-04
next subband edge: 0.8343 eV
Boltzmann factor of that edge: 9.63e-15
on-site repulsion (rough): 10 eV
short-range coupling/(pi*hbar*v_F): 0.03403
short-range coupling/(e^2/C_E): 0.01069
every check passed
```
